## The form fixed by symmetry and dimensions

A projectile of mass $M$, charge $ze$, total energy $E$ and speed $\beta$ strikes a free electron of mass $m$ at rest. The electron leaves with kinetic energy $T$. We want $d\sigma/dT$ for unobserved spins, at lowest order in the electromagnetic coupling. Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, and $e^2=4\pi\alpha$.

Let $p,k$ be the initial momenta of projectile and electron, and $p',k'$ the final ones. The exchanged photon carries

$$q=k'-k=p-p',\qquad t=q^2=2m^2-2k\cdot k'=2m^2-2m(m+T)=-2mT. \tag{1}$$

The photon propagator gives the amplitude a factor $1/t$, so the squared amplitude contains $1/T^2$. What multiplies it is a Lorentz scalar built from two currents and their conjugates. For point particles of spin zero or one-half, the two cases treated here, it is a polynomial of mass dimension four in the momenta and masses. At fixed $E$ the one invariant left to vary is $t$, so this polynomial contains no power of $T$ above the second. If it does not vanish at $T=0$,

$$\frac{d\sigma}{dT}=\frac{C}{T^2}\,B(T),\qquad B(T)=1+b_1T+b_2T^2. \tag{2}$$

Since $d\sigma/dT$ has dimension (energy)$^{-3}$, $C$ has dimension (energy)$^{-1}$. One-photon exchange makes it proportional to $z^2\alpha^2$, so the sign of the charge does not matter at this order. It remains to find $C$, $b_1$ and $b_2$.

The result will be

$$C=\frac{2\pi z^2r_e^2m}{\beta^2},\qquad r_e=\frac{\alpha}{m}, \tag{3}$$

$$B_{1/2}=1-\frac{\beta^2T}{T_{\max}}+\frac{T^2}{2E^2},\qquad
B_0=1-\frac{\beta^2T}{T_{\max}}+\frac{mT}{2E^2}. \tag{4}$$

The subscript is the projectile spin. Both brackets hold at tree level for any $M$. The familiar spin-zero bracket,

$$F(T)=1-\frac{\beta^2T}{T_{\max}}, \tag{5}$$

is therefore an approximation, and its condition of validity must be found.

The projectile is taken to be pointlike, distinguishable from the electron, and not a positron, for which an annihilation diagram would enter at the same order. If it has spin one-half, it has the Dirac magnetic moment without an anomalous part. Weak exchange and radiative corrections are omitted. Treating the electron as free and at rest requires $T$ to be far above atomic binding energies. Very close to the largest possible transfer this is not sufficient, because the initial motion of a bound electron along the beam shifts the endpoint.

## The largest energy transfer

In the centre-of-mass frame both particles have momentum $p_*$ before and after the elastic collision. Let their energies there be $\epsilon_1,\epsilon_2$, with $\sqrt s=\epsilon_1+\epsilon_2$. In that frame $p\cdot k=\epsilon_1\epsilon_2+p_*^2$, so

$$\begin{aligned}
(p\cdot k)^2-M^2m^2
&=(\epsilon_1\epsilon_2+p_*^2)^2-(\epsilon_1^2-p_*^2)(\epsilon_2^2-p_*^2)\\
&=p_*^2(\epsilon_1^2+\epsilon_2^2+2\epsilon_1\epsilon_2)=p_*^2s. 
\end{aligned}\tag{6}$$

In the laboratory $p\cdot k=mE$, and the left side is $m^2(E^2-M^2)=m^2\mathbf p^2$. Hence

$$p_*^2=\frac{m^2\mathbf p^2}{s},\qquad s=(p+k)^2=M^2+m^2+2mE. \tag{7}$$

For scattering through the centre-of-mass angle $\theta$, the energy transfer in that frame is zero, and

$$t=-2p_*^2(1-\cos\theta)=-4p_*^2\sin^2\frac{\theta}{2}. \tag{8}$$

Equating this to $-2mT$ and using (7) gives

$$T=T_{\max}\sin^2\frac{\theta}{2},\qquad T_{\max}=\frac{2m\mathbf p^2}{s}. \tag{9}$$

The maximum belongs to backward scattering in the centre-of-mass frame. Since $\beta^2=\mathbf p^2/E^2$,

$$\frac{\beta^2}{T_{\max}}=\frac{s}{2mE^2}
=\frac1E+\frac{M^2+m^2}{2mE^2}. \tag{10}$$

This identity will turn the invariant result into the form (4).

## The electron tensor

With spinors normalised to $\bar uu=2m$, the electron current is $J^\mu=\bar u(k')\gamma^\mu u(k)$. The Dirac equation gives

$$q_\mu J^\mu=\bar u(k')(\not k'-\not k)u(k)=(m-m)\bar u(k')u(k)=0. \tag{11}$$

Terms in the photon propagator proportional to $q^\mu q^\nu$ therefore do not contribute. Averaging over the initial electron spin and summing over the final one defines

$$L^{\mu\nu}=\frac12\sum_{\rm spins}J^\mu J^{\nu *}
=\frac12{\rm Tr}\left[(\not k'+m)\gamma^\mu(\not k+m)\gamma^\nu\right]. \tag{12}$$

Traces of an odd number of gamma matrices vanish, which removes the terms linear in $m$. The remaining two traces are

$${\rm Tr}[\not k'\gamma^\mu\not k\gamma^\nu]
=4(k'^\mu k^\nu+k^\mu k'^\nu-g^{\mu\nu}k\cdot k'),\qquad
m^2{\rm Tr}[\gamma^\mu\gamma^\nu]=4m^2g^{\mu\nu}.$$

From (1), $m^2-k\cdot k'=t/2$. Thus

$$L^{\mu\nu}=2\left[k'^\mu k^\nu+k^\mu k'^\nu+\frac t2g^{\mu\nu}\right],
\qquad q_\mu L^{\mu\nu}=0. \tag{13}$$

If $H^{\mu\nu}$ is the corresponding projectile tensor, the spin-averaged squared amplitude is

$$\overline{|\mathcal M|^2}=\frac{z^2e^4}{t^2}X,\qquad X=L_{\mu\nu}H^{\mu\nu}. \tag{14}$$

## Spin-zero projectile

The current of a point scalar is $P^\mu=(p+p')^\mu$, apart from the charge already taken out in (14). There is no spin to average, so $H_0^{\mu\nu}=P^\mu P^\nu$. On the mass shell,

$$q\cdot P=(p-p')\cdot(p+p')=M^2-M^2=0. \tag{15}$$

Also $t=(p-p')^2=2M^2-2p\cdot p'$, from which

$$P^2=2M^2+2p\cdot p'=4M^2-t. \tag{16}$$

Equation (15) implies $k'\cdot P=(k+q)\cdot P=k\cdot P$. Contracting (13) with $P_\mu P_\nu$ then gives

$$X_0=2\left[2(k\cdot P)^2+\frac t2P^2\right]=4(k\cdot P)^2+tP^2. \tag{17}$$

The electron is initially at rest and the final projectile energy is $E-T$, so $k\cdot P=m(2E-T)$. Substituting this, (16) and $t=-2mT$,

$$\begin{aligned}
X_0&=4m^2(2E-T)^2-2mT(4M^2+2mT)\\
&=16m^2E^2-16m^2ET+4m^2T^2-8mM^2T-4m^2T^2\\
&=16m^2E^2\left[1-\frac TE-\frac{M^2T}{2mE^2}\right]. 
\end{aligned}\tag{18}$$

The quadratic terms have cancelled. By (10),

$$\frac1E+\frac{M^2}{2mE^2}=\frac{\beta^2}{T_{\max}}-\frac{m}{2E^2}, \tag{19}$$

so the bracket in (18) is

$$B_0=1-\frac{\beta^2T}{T_{\max}}+\frac{mT}{2E^2}. \tag{20}$$

The origin of the $\beta^2$ term can be seen by replacing the electron with a spinless particle of the same mass. Its tensor would be $(k+k')^\mu(k+k')^\nu$, and the contraction would be $[(k+k')\cdot P]^2=4(k\cdot P)^2$, which is the first term of (17) alone. Divided by $16m^2E^2$, this is $(1-T/2E)^2$. Let $M\to\infty$ at fixed $\gamma=E/M$. Then $T_{\max}\to2m\beta^2\gamma^2$ stays finite while $E\to\infty$, so this factor tends to 1. For the real electron, (20) and (9) instead give

$$B_0\to1-\beta^2\sin^2\frac\theta2. \tag{21}$$

In this limit the centre-of-mass frame is the projectile's rest frame, and (21) is the Mott factor for an electron of speed $\beta$ scattered by a fixed charge. In this limit the reduction at large $T$ is thus an effect of the electron's spin, and it is present for a spinless projectile. When $T_{\max}$ is comparable with $E$, the factor $(1-T/2E)^2$ shows that part of the reduction would occur for a spinless target as well.

## Spin-one-half projectile

The calculation leading to (13) applies to the projectile with $k\to p$, $k'\to p'$ and $m\to M$. The momentum transfer changes sign, but $t$ does not. Therefore

$$H_{1/2}^{\mu\nu}=2\left[p'^\mu p^\nu+p^\mu p'^\nu+\frac t2g^{\mu\nu}\right]. \tag{22}$$

Expanding products of $P=p+p'$ and $q=p-p'$ gives

$$P^\mu P^\nu-q^\mu q^\nu=2(p^\mu p'^\nu+p'^\mu p^\nu), \tag{23}$$

because the terms $p^\mu p^\nu$ and $p'^\mu p'^\nu$ cancel. Hence

$$H_{1/2}^{\mu\nu}=H_0^{\mu\nu}+t\,g^{\mu\nu}-q^\mu q^\nu. \tag{24}$$

Spin adds a separate tensor to the scalar one. This addition is itself conserved, since $q_\mu(tg^{\mu\nu}-q^\mu q^\nu)=tq^\nu-tq^\nu=0$.

When (24) is contracted with $L_{\mu\nu}$, the $q^\mu q^\nu$ term vanishes by (13). The trace of the electron tensor is

$$L^\mu{}_\mu=2\left[2k\cdot k'+\frac t2\,4\right]
=2[2m^2-t+2t]=2(2m^2+t), \tag{25}$$

where $2k\cdot k'=2m^2-t$ was used. The spin contribution is therefore

$$X_{1/2}-X_0=tL^\mu{}_\mu=2(-2mT)(2m^2-2mT)=8m^2T(T-m). \tag{26}$$

Dividing by $16m^2E^2$ gives

$$B_{1/2}-B_0=\frac{T(T-m)}{2E^2}. \tag{27}$$

Adding this to (20), the term $-mT/(2E^2)$ cancels the last term of $B_0$:

$$B_{1/2}=1-\frac{\beta^2T}{T_{\max}}+\frac{T^2}{2E^2}. \tag{28}$$

The term $T^2/(2E^2)$ is thus the full addition to the familiar bracket $F$. It is not the full difference between the two spins at equal mass and charge. That difference is (27): it is negative for $T<m$, vanishes at $T=m$, and approaches $T^2/(2E^2)$ for $T\gg m$.

## Normalisation

In the centre-of-mass frame the flux factor is $4p_*\sqrt s$. After the momentum delta function is used, the two-body phase space is

$$d\Phi_2=\frac{p'^2_*\,dp'_*\,d\Omega}{(2\pi)^3\,4\epsilon_1\epsilon_2}\,2\pi\,\delta(\sqrt s-\epsilon_1-\epsilon_2)
=\frac{p_*\,d\Omega}{16\pi^2\sqrt s}. \tag{29}$$

Here $p'_*$ is the final momentum before energy conservation is imposed. The last step uses $d(\epsilon_1+\epsilon_2)/dp'_*=p'_*/\epsilon_1+p'_*/\epsilon_2=p'_*\sqrt s/(\epsilon_1\epsilon_2)$. Dividing by the flux,

$$\frac{d\sigma}{d\Omega}=\frac{\overline{|\mathcal M|^2}}{64\pi^2s}. \tag{30}$$

The unpolarised cross section does not depend on azimuth, so $d\Omega=2\pi\,d\cos\theta$. From (8), $dt=2p_*^2\,d\cos\theta$, and thus $d\Omega=\pi\,dt/p_*^2$. With (7),

$$\frac{d\sigma}{dt}=\frac{\overline{|\mathcal M|^2}}{64\pi sp_*^2}
=\frac{\overline{|\mathcal M|^2}}{64\pi m^2\mathbf p^2}. \tag{31}$$

Now insert $X=16m^2E^2B$, $e^4=16\pi^2\alpha^2$, $t^2=4m^2T^2$ and $|dt/dT|=2m$:

$$\frac{d\sigma}{dT}
=2m\,\frac{16\pi^2z^2\alpha^2}{4m^2T^2}\,
\frac{16m^2E^2B}{64\pi m^2\mathbf p^2}
=\frac{2\pi z^2\alpha^2}{m\beta^2}\frac{B}{T^2}. \tag{32}$$

Since $\alpha^2/m=r_e^2m$, this is (2) with the coefficient (3).

A classical estimate explains the coefficient. Let a fast charge pass at distance $b$ from an electron that hardly moves during the encounter. The longitudinal impulse cancels by symmetry, and the transverse impulse has magnitude

$$\Delta p=\int_{-\infty}^{\infty}\frac{z\alpha\gamma b\,d\tau}
{(b^2+\gamma^2\beta^2\tau^2)^{3/2}}=\frac{2z\alpha}{b\beta}, \tag{33}$$

where $\tau$ is the time. The substitution $x=\gamma\beta\tau$ and $\int dx\,(b^2+x^2)^{-3/2}=2/b^2$ give the last form. For a slow recoil $T=\Delta p^2/(2m)=2z^2\alpha^2/(m\beta^2b^2)$. Transfers above $T$ come from the disc of area

$$\pi b^2=\frac{2\pi z^2\alpha^2}{m\beta^2T}. \tag{34}$$

Minus its derivative with respect to $T$ is (32) with $B=1$. The factor $1/T^2$ reflects the larger area available to distant, weak collisions. The factor $1/\beta^2$ comes from the square of the impulse: the force pulse lasts a time of order $b/(\gamma\beta)$ and its peak is proportional to $\gamma$, so their product varies as $1/\beta$.

## When the familiar spin-zero formula holds

The term missing from $F$ is largest at $T_{\max}$. By (9),

$$\frac{mT}{2E^2}\le\frac{mT_{\max}}{2E^2}=\frac{\beta^2m^2}{s}. \tag{35}$$

This is small compared with 1 for a heavy projectile. However, for a relativistic projectile $F$ itself becomes small near the endpoint, where $F(T_{\max})=1-\beta^2=1/\gamma^2$. The correction relative to the familiar bracket is

$$R(T)=\frac{mT/(2E^2)}{1-\beta^2T/T_{\max}}. \tag{36}$$

Its numerator rises with $T$ and its denominator falls, so its maximum is

$$R(T_{\max})=\frac{\beta^2\gamma^2m^2}{s}<\left(\frac{\beta\gamma m}{M}\right)^2. \tag{37}$$

The inequality follows from $s>M^2$. The familiar formula is therefore accurate over the whole spectrum if $\gamma m\ll M$. The condition $M\gg m$ alone is not enough: for a heavy projectile with $\gamma m\gg M$, $s\approx2m\gamma M$ and $R(T_{\max})\approx\gamma m/(2M)$, which is large. Away from the endpoint, where $F$ is not small, $M\gg m$ suffices.

The spin term divided by the omitted scalar term is $T/m$. For $T\gg m$ it is therefore consistent to keep $T^2/(2E^2)$ for spin one-half while dropping $mT/(2E^2)$ for spin zero, provided that $R(T)$ is small.

The spin term becomes comparable with 1 near the endpoint when $T_{\max}$ is an appreciable fraction of $E$. For a relativistic heavy projectile, (9) gives $T_{\max}/E\approx2mE/(M^2+2mE)$, so the relevant energy scale is $M^2/(2m)$. Far above it $T_{\max}\to E$, and $B_{1/2}(T_{\max})\to1/2$. Relative to $F(T_{\max})=1/\gamma^2$, however, the spin term is $\gamma^2T_{\max}^2/(2E^2)=T_{\max}^2/(2M^2)$. At the endpoint itself it therefore dominates once $T_{\max}$ exceeds about $M$. With $T_{\max}\approx2m\gamma^2$ this happens at $\gamma^2\sim M/m$, that is at $E\sim M\sqrt{M/m}$, which for $M\gg m$ lies well below the energy scale $M^2/(2m)$.

For a spin-zero hadron, the charge distribution multiplies the scalar current by a form factor $f(t)$ with $f(0)=1$. The spectrum is then multiplied by $|f(-2mT)|^2$. Equation (4) for spin zero therefore applies while $2mT$ is small enough that $f$ stays close to 1.

## Cross section above a threshold

Both brackets can be written as $B=1-aT+hT^2/(2E^2)$. For spin one-half, $a=\beta^2/T_{\max}$ and $h=1$. For spin zero, $a=\beta^2/T_{\max}-m/(2E^2)$ and $h=0$. Dividing by $T^2$ and integrating from $T_c$ to $T_{\max}$ gives

$$\sigma(T>T_c)=C\left[\frac1{T_c}-\frac1{T_{\max}}
-a\ln\frac{T_{\max}}{T_c}+\frac{h(T_{\max}-T_c)}{2E^2}\right]. \tag{38}$$

For $T_c\ll T_{\max}$ the first term dominates, and the count of knock-on electrons says little about whether the projectile has spin zero or one-half.

## A muon and a scalar of equal mass

Take a muon with $E=10\,000$ MeV and compare it with a hypothetical point scalar of the same mass and charge magnitude. The inputs are $m=0.510999$ MeV and $M=105.6584$ MeV, which give $\gamma=94.645$, $\beta^2=0.99988836$ and $s=21383.93$ MeV$^2$. With $\mathbf p^2=\beta^2E^2$, (9) gives

$$T_{\max}=\frac{2(0.510999)(0.99988836)(10^8)}{21383.93}\ {\rm MeV}
=4778.75\ {\rm MeV}. \tag{39}$$

The muon can thus give almost half its energy to one electron. The strength is $2\pi r_e^2m=254.955$ mb MeV, so $C=254.98$ mb MeV.

At $T=1000$ MeV, $F=0.79076$ and $T^2/(2E^2)=0.00500$. For the muon,

$$\frac{d\sigma}{dT}=254.98\,\frac{0.79576}{10^6}\ {\rm mb/MeV}
=2.029\times10^{-4}\ {\rm mb/MeV}. \tag{40}$$

The table compares the two spins; cross sections are in mb/MeV. The digits here and below are those of the tree-level formulas and serve only this comparison, since the omitted radiative corrections and, very close to the endpoint, the motion of bound electrons limit the physical accuracy.

| $T$ (MeV) | $F$ | Spin 0, exact tree | Spin 1/2 |
|---:|---:|---:|---:|
| 10 | 0.9979 | $2.5445$ | $2.5445$ |
| 1000 | 0.7908 | $2.016\times10^{-4}$ | $2.029\times10^{-4}$ |
| 4000 | 0.1631 | $2.599\times10^{-6}$ | $3.873\times10^{-6}$ |
| 4778.75 | $1.116\times10^{-4}$ | $1.383\times10^{-9}$ | $1.276\times10^{-6}$ |

Relative to the scalar value, the muon cross section is larger by 0.6% at 1000 MeV and by 49% at 4000 MeV. At the endpoint it is about 920 times larger, because $F$ has fallen to $1/\gamma^2$ while the spin term is 0.114.

Here $\gamma m/M=0.458$, which is not small, and the familiar scalar formula shows a visible error at the endpoint. The omitted term is $1.221\times10^{-5}$, to be compared with $F=1.116\times10^{-4}$. The scalar tree-level result therefore exceeds the familiar one by 10.9% of the latter. At 4000 MeV the corresponding excess is only $1.022\times10^{-5}/0.1631=6\times10^{-5}$.

Above $T_c=1000$ MeV, the bracket in (38) for the muon is, in units of $10^{-4}$ MeV$^{-1}$,

$$10.0000-2.0926-3.2728+0.1889=4.8235. \tag{41}$$

Multiplication by $C$ gives $\sigma=0.1230$ mb, against 0.1182 mb for the scalar, a difference of 4.1% relative to the scalar. Above 10 MeV the values are 25.122 mb and 25.116 mb, which differ by 0.02%.

For a round electron density of $10^{24}$ cm$^{-3}$, and a layer thin enough that $E$ hardly changes, the mean number of knock-ons per unit length is the density times $\sigma$. With 1 mb $=10^{-27}$ cm$^2$, the muon produces 2.51 per metre above 10 MeV and 0.0123 per metre above 1000 MeV.

The numerical check compares the brackets with sums over explicit Dirac spinors, including cases in which the projectile is not heavy, and compares (38) with integration over the centre-of-mass angle.

## Numerical output

The program is published apart. Its output:

```
electron mass m = 0.510999 MeV
projectile mass M = 105.6584 MeV (muon)
projectile total energy E = 10000.0 MeV
gamma = 94.645
beta^2 = 0.99988836
s = 21383.93 MeV^2
Tmax = 4778.75 MeV
r_e = 2.817940 fm
2 pi r_e^2 m = 254.955 mb MeV
gamma m / M = 0.4577
bound on omitted scalar term, beta^2 m^2/s = 1.221e-05
relative excess of exact scalar at Tmax = 0.1094
Bracket terms: F = 1 - beta^2 T/Tmax, O = m T/(2E^2), S = T^2/(2E^2)
T (MeV)      F          O          S
    1.00  0.9997908  2.555e-09  5.000e-09
   10.00  0.9979076  2.555e-08  5.000e-07
  100.00  0.9790763  2.555e-07  5.000e-05
 1000.00  0.7907634  2.555e-06  5.000e-03
 4000.00  0.1630538  1.022e-05  8.000e-02
 4778.75  0.0001116  1.221e-05  1.142e-01
dsigma/dT in mb/MeV: T (MeV), exact spin 0, spin 1/2
    1.00  2.5493e+02  2.5493e+02
   10.00  2.5445e+00  2.5445e+00
  100.00  2.4965e-02  2.4966e-02
 1000.00  2.0163e-04  2.0291e-04
 4000.00  2.5987e-06  3.8734e-06
 4778.75  1.3828e-09  1.2762e-06
electron density = 1.0e+24 cm^-3
T > 10 MeV, familiar spin 0: sigma = 25.115838 mb, 2.511584 per m
T > 10 MeV, exact spin 0: sigma = 25.115842 mb, 2.511584 per m
T > 10 MeV, spin 1/2: sigma = 25.121918 mb, 2.512192 per m
T > 1000 MeV, familiar spin 0: sigma = 0.118174 mb, 0.011817 per m
T > 1000 MeV, exact spin 0: sigma = 0.118175 mb, 0.011817 per m
T > 1000 MeV, spin 1/2: sigma = 0.122991 mb, 0.012299 per m
largest relative error, bracket vs spinor sums = 2.7e-14
largest relative error, sigma vs angle integral = 3.1e-11
classical/quantum small-T strength = 0.99999998
all tests passed
```
